# Strain as a valley-odd vector potential in graphene: a program that tests the result

```python
# Result under test: strain in graphene acts on Dirac electrons as a vector
# potential of opposite sign in the two valleys xi = +1, -1:
#   f(K_xi + q) = hbar v [ xi (qx + xi Ax) + i (qy + xi Ay) ],
#   A = -(kappa beta / 2a) (exx - eyy, -2 exy),  hbar v = 3 t a / 2.
# f: A-to-B element of the Bloch Hamiltonian; t: hopping (eV); a: bond (nm);
# beta = -d ln t / d ln a; e..: strain; A in 1/nm; nu: Poisson ratio;
# kappa: reduction by relative motion of the sublattices,
#   kappa = (1 - nu) / (1 + nu) for harmonic bond-length and bond-angle
#   terms without coupling; other force fields can give another kappa at the
#   same nu.
# A field b = curl A gives Landau levels E_n = hbar v sqrt(2 n |b|).
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import fsolve

t, a, beta, nu = 2.7, 0.142, 3.0, 0.17
hv = 1.5 * t * a
delta = a * np.array([[np.sqrt(3) / 2, 0.5], [-np.sqrt(3) / 2, 0.5], [0, -1]])
K = np.array([4 * np.pi / (3 * np.sqrt(3) * a), 0.0])
flux = const.hbar / const.e * 1e18          # hbar/e in T nm^2


def hopping(length):
    return t * np.exp(-beta * (length / a - 1))


def vector_potential(strain, kappa=1.0):
    return -kappa * beta / (2 * a) * np.array(
        [strain[0, 0] - strain[1, 1], -2 * strain[0, 1]])


def bloch(k, grad_u, lab_frame):
    bonds = delta @ (np.eye(2) + grad_u).T
    arms = bonds if lab_frame else delta
    return -np.sum(hopping(np.linalg.norm(bonds, axis=1))
                   * np.exp(1j * arms @ k))


# Dirac form against the full lattice function: the error must be quadratic
grad0 = np.array([[0.6, 0.5], [-0.1, -0.3]])   # strain plus rotation
q0 = np.array([1.3, -0.8])                     # 1/nm
for xi in (1, -1):
    errors = []
    for s in (0.004, 0.002):
        J = s * grad0
        p = s * q0 + xi * vector_potential((J + J.T) / 2)
        errors.append(abs(bloch(xi * K + s * q0, J, False)
                          - hv * (xi * p[0] + 1j * p[1])))
    assert errors[0] < 1e-3
    assert abs(errors[0] / errors[1] - 4) < 0.3

# Dirac points of displaced atoms in the laboratory frame
root_errors, roots = [], {}
for s in (0.004, 0.002):
    J = s * grad0
    for xi in (1, -1):
        def equations(k):
            value = bloch(k, J, True)
            return [value.real, value.imag]
        root = fsolve(equations, xi * K, xtol=1e-13)
        assert abs(bloch(root, J, True)) < 1e-9     # no gap opens
        predicted = (xi * K - J.T @ (xi * K)
                     - xi * vector_potential((J + J.T) / 2))
        root_errors.append(np.linalg.norm(root - predicted))
        roots[xi] = root
    assert np.linalg.norm(roots[1] + roots[-1]) < 1e-8
assert root_errors[0] < 3e-3
assert abs(root_errors[0] / root_errors[2] - 4) < 0.3


# Internal relaxation from the linear response of bond lengths and angles
def bond_geometry(v):
    strain = np.array([[v[0], v[2]], [v[2], v[1]]])
    bonds = delta / a @ (np.eye(2) + strain).T + v[3:]
    angle = np.arctan2(bonds[:, 1], bonds[:, 0])
    return np.concatenate([np.linalg.norm(bonds, axis=1),
                           np.roll(angle, -1) - angle])


h = 1e-5
response = np.array([(bond_geometry(h * e) - bond_geometry(-h * e)) / (2 * h)
                     for e in np.eye(5)]).T
for bend in (0.05, 0.10, 0.15):                # bend / stretch stiffness
    weight = np.diag([1, 1, 1] + [2 * bend] * 3)
    hess = response.T @ weight @ response
    shift = -np.linalg.solve(hess[3:, 3:], hess[3:, :3])
    elastic = hess[:3, :3] + hess[:3, 3:] @ shift
    poisson = elastic[0, 1] / elastic[0, 0]
    fixed = response[:3, :3]
    relaxed = fixed + response[:3, 3:] @ shift
    for combo, column in (([0.5, 0.5, -1], 0), ([1, -1, 0], 2)):
        ratio = (combo @ relaxed[:, column]) / (combo @ fixed[:, column])
        assert abs(ratio - (1 - poisson) / (1 + poisson)) < 1e-6


# Zigzag ribbon bent in its plane into a circular arc of curvature g.
# Hoppings come from the true distances between displaced atoms.
def ribbon(k, half_width, g, kappa=1.0, field=0.0, scalar=0.0):
    n = int(2 * half_width / (1.5 * a))
    y_a = (np.arange(n) - (n - 1) / 2) * 1.5 * a - a / 4
    y_b = y_a + a / 2
    r_a = y_a - nu * g * y_a**2 / 2
    r_b = y_b - nu * g * y_b**2 / 2
    r_b = r_b - (1 - kappa) * a / 2 * (1 + nu) * g * y_b
    c = np.sqrt(3) * a / 2
    chord = c * np.sinc(c * g / (2 * np.pi))
    slanted = np.sqrt((r_b - r_a)**2
                      + (1 + g * r_a) * (1 + g * r_b) * chord**2)
    upright = r_a[1:] - r_b[:-1]
    k_local = k - field / flux * (y_a + a / 4)  # true field, charge -e
    off = np.empty(2 * n - 1)
    off[0::2] = -2 * hopping(slanted) * np.cos(k_local * c)
    off[1::2] = -hopping(upright)
    y = np.empty(2 * n)
    y[0::2], y[1::2] = y_a, y_b
    energy, states = eigh_tridiagonal(scalar * (1 - nu) * g * y, off)
    return energy, states, y


def sublattice_of_zero_level(result):
    energy, states, y = result
    density = np.sum(states[:, abs(energy) < 0.005]**2, axis=1)
    density = density * (abs(y) < 25)
    on_a, on_b = density[0::2].sum(), density[1::2].sum()
    assert on_a + on_b > 0.7
    return (on_a - on_b) / (on_a + on_b)


def level(result, n):
    energy = result[0]
    return energy[len(energy) // 2 + n]


# Worked example
width, edge_strain = 100.0, 0.02
g = 2 * edge_strain / width
kappa = (1 - nu) / (1 + nu)
strain_edge = np.diag([edge_strain, -nu * edge_strain])
cases = {}
for name, factor in (("unrelaxed", 1.0), ("relaxed", kappa)):
    b = factor * beta * (1 + nu) * g / (2 * a)
    formula = hv * np.sqrt(2 * b)
    lattice = level(ribbon(K[0], width / 2, g, factor), 1)
    assert abs(lattice / formula - 1) < 0.03
    cases[name] = (factor, b, formula, lattice)

# Wider ribbon: two levels, and the sublattice of the zero level
b1 = cases["unrelaxed"][1]
pseudo = {xi: ribbon(xi * K[0], 80.0, g) for xi in (1, -1)}
true = {xi: ribbon(xi * K[0], 80.0, 0.0, field=flux * b1) for xi in (1, -1)}
for xi in (1, -1):
    for n in (1, 2):
        expected = hv * np.sqrt(2 * n * b1)
        assert abs(level(pseudo[xi], n) / expected - 1) < 0.02
        assert abs(level(true[xi], n) / expected - 1) < 0.02
pol_pseudo = {xi: sublattice_of_zero_level(pseudo[xi]) for xi in (1, -1)}
pol_true = {xi: sublattice_of_zero_level(true[xi]) for xi in (1, -1)}
assert pol_pseudo[1] > 0.95 and pol_pseudo[-1] > 0.95
assert pol_true[1] > 0.95 and pol_true[-1] < -0.95

# Scalar deformation potential: an in-plane electric field across the strip
scalar = 3.0
b2 = cases["relaxed"][1]
force = scalar * (1 - nu) * g
tilt = force / (hv * b2)
energy, states, y = ribbon(K[0], 80.0, g, kappa, scalar=scalar)
inside = np.sum(states[abs(y) < 60]**2, axis=0) > 0.8
bulk = energy[inside]
spacing = (bulk[bulk > 0.01].min() - bulk[bulk < -0.01].max()) / 2
# a boost removes the electric field, which reduces the spacing like this
assert abs(spacing / (cases["relaxed"][2] * (1 - tilt**2)**0.75) - 1) < 0.05

temperature, mobility = 77.0, 20000.0
thermal = const.k * temperature / const.e
rigidity, stiffness = 1.5, 340.0               # eV, N/m
stiffness_ev = stiffness / (const.e * 1e18)    # eV/nm^2
buckling = np.pi**2 * rigidity / (stiffness_ev * width**2)

print(f"hopping t = {t:.2f} eV")
print(f"bond length a = {a:.3f} nm")
print(f"hopping exponent beta = {beta:.1f}")
print(f"Poisson ratio nu = {nu:.2f}")
print(f"hbar v = {hv:.4f} eV nm")
print(f"velocity v = {hv * const.e * 1e-9 / const.hbar:.3e} m/s")
print(f"valley wavevector |K| = {K[0]:.3f} 1/nm")
print(f"hbar/e = {flux:.2f} T nm^2")
print(f"strip width = {width:.0f} nm")
print(f"edge strain = {100 * edge_strain:.1f} %")
print(f"strain gradient g = {g:.2e} 1/nm")
print(f"bending radius = {1e-3 / g:.2f} um")
print(f"relaxation factor kappa = {kappa:.4f}")
for name, (factor, b, formula, lattice) in cases.items():
    edge = vector_potential(strain_edge, factor)[0]
    print(f"{name}: Ax at stretched edge = {edge:.4f} 1/nm")
    print(f"{name}: curl b = {b:.3e} 1/nm^2")
    print(f"{name}: pseudofield at K = {flux * b:+.3f} T")
    print(f"{name}: pseudofield at K' = {-flux * b:+.3f} T")
    print(f"{name}: magnetic length = {b**-0.5:.2f} nm")
    print(f"{name}: level 1, formula = {1e3 * formula:.2f} meV")
    print(f"{name}: level 1, lattice strip = {1e3 * lattice:.2f} meV")
print("zero level, (A-B)/(A+B) weight in the middle of a 160 nm strip:")
print(f"  bent: K {pol_pseudo[1]:+.3f}, K' {pol_pseudo[-1]:+.3f}")
print(f"  true field: K {pol_true[1]:+.3f}, K' {pol_true[-1]:+.3f}")
print(f"scalar deformation potential (rough) = {scalar:.1f} eV")
print(f"its in-plane field = {10 * force:.4f} MV/cm")
print(f"ratio of that field to v times pseudofield = {tilt:.3f}")
print(f"with it, half the gap from level 1 to its hole partner at fixed wavevector, 160 nm lattice = {1e3 * spacing:.2f} meV")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy kT = {1e3 * thermal:.2f} meV")
print(f"mobility (rough) = {mobility:.0f} cm2/Vs")
print(f"mobility times relaxed field = {mobility * 1e-4 * flux * b2:.2f}")
print(f"bending rigidity (rough) = {rigidity:.1f} eV")
print(f"in-plane stiffness (rough) = {stiffness:.0f} N/m")
print(f"buckling strain scale of a free strip = {100 * buckling:.1e} %")
print("tests ok")
```

Printed output:

```
hopping t = 2.70 eV
bond length a = 0.142 nm
hopping exponent beta = 3.0
Poisson ratio nu = 0.17
hbar v = 0.5751 eV nm
velocity v = 8.737e+05 m/s
valley wavevector |K| = 17.031 1/nm
hbar/e = 658.21 T nm^2
strip width = 100 nm
edge strain = 2.0 %
strain gradient g = 4.00e-04 1/nm
bending radius = 2.50 um
relaxation factor kappa = 0.7094
unrelaxed: Ax at stretched edge = -0.2472 1/nm
unrelaxed: curl b = 4.944e-03 1/nm^2
unrelaxed: pseudofield at K = +3.254 T
unrelaxed: pseudofield at K' = -3.254 T
unrelaxed: magnetic length = 14.22 nm
unrelaxed: level 1, formula = 57.19 meV
unrelaxed: level 1, lattice strip = 57.19 meV
relaxed: Ax at stretched edge = -0.1754 1/nm
relaxed: curl b = 3.507e-03 1/nm^2
relaxed: pseudofield at K = +2.308 T
relaxed: pseudofield at K' = -2.308 T
relaxed: magnetic length = 16.89 nm
relaxed: level 1, formula = 48.16 meV
relaxed: level 1, lattice strip = 48.26 meV
zero level, (A-B)/(A+B) weight in the middle of a 160 nm strip:
  bent: K +1.000, K' +1.000
  true field: K +1.000, K' -1.000
scalar deformation potential (rough) = 3.0 eV
its in-plane field = 0.0100 MV/cm
ratio of that field to v times pseudofield = 0.494
with it, half the gap from level 1 to its hole partner at fixed wavevector, 160 nm lattice = 39.05 meV
temperature = 77 K
thermal energy kT = 6.64 meV
mobility (rough) = 20000 cm2/Vs
mobility times relaxed field = 4.62
bending rigidity (rough) = 1.5 eV
in-plane stiffness (rough) = 340 N/m
buckling strain scale of a free strip = 7.0e-05 %
tests ok
```
